Electron Flux at the Floor of a Trench and a Hole

**Problem**

Two features have been etched into a low-k dielectric. One is a long trench of width w = 50 nm, the other a circular hole of diameter w = 50 nm. Both have depth d = 250 nm, so the aspect ratio A = d/w is 5. Electrons from a plasma cross the plane of the mouth. They are spread evenly over that plane, and their velocities are isotropic over all downward directions: every direction carries the same number of electrons per unit solid angle, with the same distribution of speeds. Inside the feature they fly straight, and an electron that touches a wall stays there.

(a) What fraction of the flux on an open flat surface reaches the centre of the floor, in the trench and in the hole?

(b) Positive ions arrive almost vertically. What does the answer to (a) imply for the charge on the floor, and how far can the straight-flight model be trusted?

Flux means the number of particles landing per unit area and unit time.

**A tempting solution**

Look up from the centre of the floor. The edge of the mouth is a horizontal distance w/2 away and a height d above, so it appears at an angle α from the vertical, with

tan α = (w/2)/d = 1/(2A) = 0.100, α = 5.71° = 0.0997 rad.

A point on an open surface receives electrons from the whole upper hemisphere, a solid angle of 2π. The floor centre receives them from the part of the hemisphere that the walls leave free. Since the electrons are isotropic, the fraction seems to be the ratio of the two solid angles.

For the hole the free part is a cone of half-angle α. Its solid angle is 2π(1 − cos α), which gives

hole: 1 − cos α = 0.0050.

For the trench the free directions lie between two planes that meet in a horizontal line along the trench and enclose the angle 2α. Such a wedge takes the share 2α/(2π) of the full sphere 4π, which is a solid angle of 4α. Division by 2π gives

trench: 2α/π = 0.063.

The answer would be 6.3 percent for the trench and 0.5 percent for the hole.

**Where it fails**

The geometry is right, but the quantity is wrong. A ratio of solid angles compares how many electrons are present near the surface at one instant. That is a ratio of densities. The question asks how many land per second, and an electron moving at an angle θ from the vertical approaches the floor with the vertical speed v cos θ. Electrons at grazing incidence count fully in the density but bring little flux.

The open surface receives many such grazing electrons, while the floor of a deep feature receives few. Leaving out cos θ therefore makes the open surface look better supplied than it is, and both fractions come out too small.

The size of the error can be traced. Averaged over the hemisphere, cos θ is

(1/2π) ∫ cos θ dΩ = ∫₀^{π/2} cos θ sin θ dθ = 1/2.

In the narrow cone of the hole cos θ is close to 1. The correct fraction must be larger than the solid-angle ratio by a factor near 1/(1/2) = 2. In the trench, directions along its length are still inclined, so the correction should be smaller than 2.

**Solution of (a)**

Start with the exchange between two small horizontal areas, dA in the mouth and dS at the floor centre. Let r be the distance between them and θ the angle of the connecting line from the vertical. Let I be the number of electrons that cross a unit area held perpendicular to their motion, per unit time and unit solid angle. Isotropy means that I is the same for all downward directions.

Seen along the line of flight, dA has the projected area dA cos θ. Seen from dA, the area dS fills the solid angle dS cos θ/r². The number landing on dS per unit time is

I · (dA cos θ) · (dS cos θ/r²).

Seen from the floor, dA fills the solid angle dΩ = dA cos θ/r². Dividing by dS gives the flux from the directions dΩ:

dΓ = I cos θ dΩ.

One factor cos θ has gone into dΩ and the other remains. This is the factor missing above. The speeds are contained in I and cancel in every ratio.

For an open surface all directions contribute:

Γ₀ = I ∫₀^{2π} dφ ∫₀^{π/2} cos θ sin θ dθ = I · 2π · ½ = πI.

The feature needs the same integral over the free directions. It becomes an area if each direction is described by the horizontal components of its unit vector,

u_x = sin θ cos φ, u_y = sin θ sin φ.

These are plane polar coordinates with radius ρ = sin θ. The area element is

du_x du_y = ρ dρ dφ = sin θ cos θ dθ dφ = cos θ dΩ.

The flux is therefore spread evenly over the unit disc in the (u_x, u_y) plane. The whole disc has area π and stands for the open surface, so

F = Γ/Γ₀ = (area of the free directions in the disc)/π.

*Hole.* A direction is free if θ ≤ α, that is, if

u_x² + u_y² ≤ sin²α.

This is a disc of radius sin α and area π sin²α. Hence

F_hole = sin²α.

*Trench.* Let x run across the trench and y along it. A line going up from the floor centre reaches the height d at the sideways position x = d u_x/u_z, where u_z = √(1 − u_x² − u_y²) is the vertical component. It leaves through the mouth if |x| ≤ w/2, which means

|u_x| ≤ tan α · √(1 − u_x² − u_y²).

Both sides are non-negative and may be squared:

u_x² ≤ tan²α (1 − u_x² − u_y²).

Collect the terms on the left:

u_x² (1 + tan²α) + u_y² tan²α ≤ tan²α.

Divide by tan²α and use (1 + tan²α)/tan²α = 1/sin²α:

u_x²/sin²α + u_y² ≤ 1.

This is an ellipse with half-axes sin α and 1. Its area is π sin α, so

F_trench = sin α.

It remains to express sin α through the aspect ratio:

sin²α = tan²α/(1 + tan²α) = [1/(4A²)]/[1 + 1/(4A²)] = 1/(1 + 4A²).

The results are

F_trench = 1/√(1 + 4A²), F_hole = 1/(1 + 4A²).

For A = 5 the denominator 1 + 4A² is 101, and

F_trench = 1/√101 = 0.0995, F_hole = 1/101 = 0.0099.

**The floor centre receives 10 percent of the open-surface flux in the trench and 1 percent in the hole.** Compared with the tempting solution, the hole value has doubled, as expected, and the trench value has grown by a factor of 1.57.

**Reading the result**

The hole fraction is the square of the trench fraction. In the disc picture, the trench squeezes the free region along u_x and leaves its full extent along u_y, while the hole squeezes both. Each squeezed direction costs one factor sin α.

For a very shallow feature, A → 0, both fractions tend to 1, as they must. For a deep one the 1 beside 4A² can be dropped:

F_trench ≈ 1/(2A), F_hole ≈ 1/(4A²).

Doubling the depth at fixed width then halves the electron flux in the trench and quarters it in the hole. At A = 5 these short forms give 0.100 and 0.0100, too high by about 0.5 and 1 percent of the respective values.

A real trench has ends. For a trench of finite length the fraction follows from summing the exchange formula over the mouth. With cos θ = d/r and division by πI it reads

F = (1/π) ∫ d²/r⁴ dA.

Numerical integration for A = 5, with the point midway between the ends, gives 9.5 percent for a length of four depths and 9.9 percent for ten depths. In this problem "long" thus means several times the depth, not several times the width.

**Why the electrons may be isotropic at the mouth**

Between plasma and wafer lies a sheath whose field repels electrons. One might expect it to spoil the isotropy, because it changes the vertical velocity and leaves the horizontal one alone. For a Maxwellian it does not.

Let T_e be the electron temperature in energy units, m the electron mass and V the sheath voltage. Before the sheath, the flux carried by electrons in a small velocity range is proportional to

v_z exp[−m(v_x² + v_y² + v_z²)/(2T_e)] dv_x dv_y dv_z.

An electron that gets through has a new vertical speed v_z′ given by

½ m v_z² = ½ m v_z′² + eV.

Differentiation gives v_z dv_z = v_z′ dv_z′. Substituting both relations turns the flux into

exp(−eV/T_e) · v_z′ exp[−m(v_x² + v_y² + v_z′²)/(2T_e)] dv_x dv_y dv_z′.

This is the old distribution multiplied by a constant. The sheath thins the electrons out but leaves the survivors isotropic over the downward directions. The argument needs a Maxwellian that extends beyond the energy eV, no collisions in the sheath, and a sheath that is flat on the scale of the feature.

**Solution of (b): the ions and the floor charge**

Take an argon plasma with T_e = 3 eV and density n = 10¹¹ cm⁻³, and a wafer that draws no net current. The ions, of mass M, enter the sheath with energy T_e/2, at the Bohm speed √(T_e/M), where the density has fallen to n e^(−1/2). Equal electron and ion fluxes on the open surface require

√(T_e/(2πm)) exp(−eV/T_e) = √(T_e/M),

since the density at the sheath edge cancels. Solving for the voltage,

eV/T_e = ½ ln[M/(2πm)] = 4.68, V = 14.0 V.

Each species then brings 1.63 × 10¹⁶ cm⁻² s⁻¹ to an open surface, an ion current of 2.62 mA/cm². The electron flux at the floor centre is

trench: 0.0995 × 1.63 × 10¹⁶ = 1.6 × 10¹⁵ cm⁻² s⁻¹,

hole: 0.0099 × 1.63 × 10¹⁶ = 1.6 × 10¹⁴ cm⁻² s⁻¹.

The ions have gained energy from the same sheath that slowed the electrons. Their vertical energy is E = 14.04 + 1.50 = 15.54 eV. Let their sideways motion be Maxwellian with T_i = 0.05 eV, a round value. An ion arriving at the floor centre has come through the mouth if its sideways speed is below v_z tan α. In the hole both horizontal components count, and the Maxwellian gives the arrival fraction

G_hole = 1 − exp(−tan²α · E/T_i) = 1 − exp(−3.11) = 0.955.

In the trench one component counts, and the same integral in one dimension is the error function:

G_trench = erf(tan α · √(E/T_i)) = erf(1.76) = 0.987.

The open surface receives equal numbers of both charges. The floor centre of the hole receives 95.5 percent of the open-surface ion flux and 1 percent of the electron flux, so it charges positively. This charging, caused by the different angular spreads of electrons and ions, is called electron shading.

How fast does it charge? Suppose 20 nm of dielectric with k = 2.7 remain above a metal layer at fixed potential, and treat floor and metal as a parallel-plate capacitor. Raising the floor by T_e/e = 3 V takes the charge per area

8.85 × 10⁻¹⁴ F/cm × 2.7 × 3 V/(2.0 × 10⁻⁶ cm) = 3.6 × 10⁻⁷ C/cm².

The initial net current density at the floor centre of the hole is 2.62 × (0.955 − 0.010) = 2.48 mA/cm². Towards the edge of the floor it is smaller, because more ions are lost to the wall. If the centre value is used for the whole floor and stays constant, the time is roughly

3.6 × 10⁻⁷/(2.48 × 10⁻³) ≈ 1.4 × 10⁻⁴ s.

For the trench the same estimate gives 0.15 ms. In this parallel-plate estimate the charge on the floor of the hole amounts to about 40 elementary charges, and the field in the remaining film is 3 V/20 nm = 1.5 MV/cm. Both times are on the short side. The film is not thin compared with the 50 nm floor, so field lines spread out beyond the floor's edge and more charge is needed to reach 3 V. The ion flux averaged over the floor is also below its centre value. For the hole these two corrections together lengthen the time by a factor of roughly 2 to 4, depending on whether only the centre or the whole floor is to reach 3 V. The result of (a) therefore describes the start of the exposure. Within some tenths of a millisecond the potentials in the feature become comparable with the electron energies.

**What the charge does to the electrons**

A positive floor pulls electrons down, shortens their flight and leaves less time to drift into a wall. To size this, let the 3 V fall uniformly along the depth. This is a simple choice of field, not a solution for the actual charge pattern. With vertical speeds v₀ at the mouth and v₁ at the floor, the flight time is 2d/(v₀ + v₁). The largest allowed sideways speed is w/2 divided by this time, which is tan α (v₀ + v₁)/2.

Write ε for the vertical energy at the mouth in units of T_e. In the flux this energy is distributed as e^(−ε), and the vertical energy at the floor is ε + 1. For the hole,

F = ∫₀^∞ e^(−ε) {1 − exp[−tan²α (√ε + √(ε+1))²/4]} dε.

Without the field, √(ε+1) is replaced by √ε, and the integral becomes 1 − 1/(1 + tan²α) = sin²α, as before. With the field, numerical integration gives 1.4 percent in place of 1.0. For the trench the curly bracket is replaced by erf[tan α (√ε + √(ε+1))/2], and the fraction rises from 10.0 to 12.7 percent. The floor attracts more electrons, but at 3 V still far too few to balance the ions.

The walls work the other way. Most electrons that miss the floor land on their upper parts and charge these negatively. Suppose the potential drops by T_e/e in a flat layer at the mouth and stays at this lower value down to the floor. The sheath argument then applies again: the directions stay isotropic and the flux falls by the factor e⁻¹ = 0.37. The hole fraction drops from 1.0 to about 0.4 percent and the trench fraction from 10 to about 3.7 percent. If the potential recovers below the mouth, the electrons regain vertical speed and the loss is smaller. For a thin barrier at the mouth the fractions are about 0.7 and 5.7 percent.

**What reflecting walls do**

The assumption of absorbing walls matters even before any charge has collected. Suppose instead that a wall reflects an electron like a mirror with probability R, independent of angle and energy.

Follow a path backwards from the floor centre. It meets the first wall after a sideways distance w/2 and each further wall after another w. In the hole this holds because a path through the centre stays in one vertical plane containing the axis. A path with n bounces thus covers a total sideways distance between (2n − 1)w/2 and (2n + 1)w/2. The tangent of its inclination, taken across the width in the trench, lies between (2n − 1) tan α and (2n + 1) tan α.

Let F(t) be the fraction found in (a) for an edge tangent t:

hole: F(t) = t²/(1 + t²), trench: F(t) = t/√(1 + t²).

Each band of directions contributes with the probability Rⁿ of surviving its bounces:

F_R = F(tan α) + Σ Rⁿ [F((2n+1) tan α) − F((2n−1) tan α)], n = 1, 2, 3, …

For R = 1 the terms cancel in pairs and the sum is 1: perfect mirrors pass the full flux on. For R = 0.2, a round choice, the first bounce in the hole adds

0.2 × (0.09/1.09 − 0.01/1.01) = 0.2 × 0.0727 = 0.0145,

which is already more than the direct flux of 0.0099. The full sum is 3.0 percent for the hole and 14.5 percent for the trench. The hole is more sensitive because the band opened by one bounce is a ring, whose area grows with the square of the tangent.

**The model beside a real etch**

Widths of some tens of nanometres, an aspect ratio near 5, T_e of a few eV and a density of 10¹¹ cm⁻³ are rough typical values for plasma etching of low-k layers. Two choices are not typical. Such etching usually employs fluorocarbon gas mixtures, not pure argon, and an rf bias that gives the ions energies of often hundreds of eV, far above the 15.5 eV used here. At the same T_i a higher ion energy brings the ion fraction in the hole closer to 1, a change of at most 4.5 percentage points. Two of the effects sized here change the hole's electron fraction by roughly a factor of 3: wall reflection with R = 0.2 raises it, and a potential lowered by T_e/e all the way from the mouth to the floor reduces it. Both sizes rest on assumed values; the true reflection probability depends on surface, energy and angle, and the true barrier on the charge pattern.

Three further assumptions can be checked by comparing scales. At 20 mTorr and 300 K, with a rough collision cross-section of 10⁻¹⁵ cm², the electron mean free path is 1.6 cm, against a depth of 250 nm. The Debye length is 41 µm, so the sheath is flat on the scale of the feature. The de Broglie wavelength at 3 eV is 0.71 nm. Diffraction at a 50 nm opening then blurs directions by an angle of order 0.71/50 = 0.014 rad, compared with α = 0.100 rad. This softens the edge of the free region; its effect on the total flux has not been calculated here.
